# Bloch traverse time and hot-electron scattering in GaAs at 100 kV/cm

## A two per cent journey

In GaAs at 100 kV/cm, an electron free of collisions needs 1.46 ps to cross one reciprocal-space period along [100]. At an energy of 0.5 eV and a temperature of 300 K, the estimate below gives it a mean time of 28.6 fs between collisions. It covers about 2 per cent of the period in that time. This time is the inverse of the rate at a fixed 0.5 eV. The field changes the energy by a comparable amount within it: an accelerating electron in the parabolic valley would reach 1.07 eV. With the energy-dependent rates derived below, the mean flight ranges from about 20 fs (accelerating) to about 70 fs (decelerating), or 1.4 to 5 per cent of the period.

Two calculations explain this. The traverse time $T$ follows from lattice translations and needs no band structure. The scattering time $\tau$ needs a model, and is expanded here in the ratio of phonon energy to electron energy. The leading term neglects the electron's energy change, except in the polar logarithm, where a strictly elastic rate would diverge; the first correction shows what else that energy change does.

The electron charge is $-e$ with $e>0$, and the algebra is in Gaussian units. The field $F$ points along $+x$, the [100] direction, so the force is $-eF$ and the potential energy is $+eFx$. The cubic lattice constant is $a$. Energies $E$ are measured from the conduction-band minimum at $\Gamma$.

## The traverse time

Let $H=H_0+eFx$, where $H_0$ has the periodicity of the crystal. For a lattice vector $\mathbf R$, define $(T_{\mathbf R}\psi)(\mathbf r)=\psi(\mathbf r+\mathbf R)$. This translation commutes with $H_0$ but shifts $x$ by $R_x$, so

$$T_{\mathbf R}H=(H+eFR_x)\,T_{\mathbf R}.$$

Repeated use of this relation carries $T_{\mathbf R}$ through every power of $H$, hence through the evolution operator:

$$T_{\mathbf R}e^{-iHt/\hbar}=e^{-ieFR_xt/\hbar}\,e^{-iHt/\hbar}\,T_{\mathbf R}.$$

A state that starts with $T_{\mathbf R}\psi=e^{i\mathbf k\cdot\mathbf R}\psi$ therefore keeps the Bloch form, with phase $\mathbf k\cdot\mathbf R-eFR_xt/\hbar$. This means

$$k_x(t)=k_x(0)-\frac{eFt}{\hbar}.$$

No assumption was made about the bands. Even if the electron tunnels between bands, its crystal momentum drifts at this rate.

In a face-centred cubic lattice every $R_x$ is a multiple of $a/2$, and the vector $(a/2)(1,1,0)$ has $R_x=a/2$. All translation phases first return to their initial values when $eFTa/(2\hbar)=2\pi$. Thus

$$T=\frac{4\pi\hbar}{aeF}=\frac{2h}{aeF},\qquad K=\frac{eFT}{\hbar}=\frac{4\pi}{a}.$$

The period $K$ runs from $\Gamma$ to the next equivalent $\Gamma$. The distance from $\Gamma$ to X is half of it, $2\pi/a$, which is not a reciprocal-lattice vector along [100].

For $a=0.565$ nm and $eF=0.01$ eV/nm, the energy drop per lattice plane is $eFa/2=2.825$ meV. With $h=4.136$ meV ps,

$$T=\frac{4.136\ \text{meV ps}}{2.825\ \text{meV}}=1.464\ \text{ps}=1464\ \text{fs}.$$

The Gaussian field is 333.6 statV/cm. Reaching X from $\Gamma$ takes 0.732 ps.

The drift law was tested on a packet in a one-dimensional cosine potential of amplitude 6 eV and period $a/2$, at 3 MV/cm. At $0.3T$ the translation phase had moved by $-0.6\pi$ to within $10^{-3}$ rad. After $T$ the return probability was 1.000000.

At $T/2$ the packet had moved 7.945 nm, against 7.961 nm for the bandwidth divided by $eF$. The small difference comes mainly from the packet's width. In a cosine band $-(W/2)\cos kd$, with $d=a/2$, a Gaussian density of rms width $8d$ has a wave-number variance $1/(4\cdot 64d^2)$. Averaging the cosine gives a factor $e^{-1/512}=0.998$, and $0.998\times7.961=7.945$ nm. Agreement in the last digit is partly a cancellation: the band is not a pure cosine, so the true width factor is 0.9976, while a state of sharp $k$ moves 7.963 nm. Both quoted lengths belong to a grid of 12 points per period; the continuum values are 8.01 and 8.03 nm.

## Polar-optical scattering

In a polar crystal, longitudinal optical phonons of frequency $\omega$ carry an electric field. Write the coupling as $\sum_{\mathbf q}M_q(b_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+\text{h.c.})$. For two static charges, completing the square in the phonon operators gives an interaction with Fourier component $-2|M_q|^2/(\hbar\omega)$. It must equal the change in Coulomb interaction when the ions are allowed to respond:

$$-\frac{2|M_q|^2}{\hbar\omega}=\frac{4\pi e^2}{Vq^2}\left(\frac1{\varepsilon_0}-\frac1{\varepsilon_\infty}\right).$$

With $\kappa=1/\varepsilon_\infty-1/\varepsilon_0$ and crystal volume $V$, this gives

$$|M_q|^2=\frac{2\pi e^2\hbar\omega\kappa}{Vq^2}.$$

Take a parabolic valley of mass $m$, so $E=\hbar^2k^2/(2m)$. The golden rule for emission, with phonon occupation $N$, is

$$W_{\rm em}=\frac{2\pi}{\hbar}(N+1)\int\frac{V\,d^3k'}{(2\pi)^3}|M_q|^2\,\delta(E'-E+\hbar\omega).$$

Write $d^3k'=2\pi k'^2dk'\,du$, with $u$ the cosine of the scattering angle. The delta function replaces $dk'$ by $m/(\hbar^2k')$. The factors of $2\pi$ cancel, leaving

$$W_{\rm em}=(N+1)e^2\omega\kappa\frac{mk'}{\hbar^2}\int_{-1}^{1}\frac{du}{k^2+k'^2-2kk'u}.$$

The integral is $(kk')^{-1}\ln[(k+k')/|k-k'|]$. Since $m/(\hbar^2k)=1/(\hbar v)$ with $v=\hbar k/m$,

$$W_{\rm em}=(N+1)\frac{e^2\omega\kappa}{\hbar v}\ln\frac{k+k'}{|k-k'|}.$$

Absorption has $N$ in place of $N+1$, and a final energy $E+\hbar\omega$.

Now let $\delta=\hbar\omega/E$ be small. The upper sign is for emission, the lower for absorption:

$$\frac{k'}{k}=\sqrt{1\mp\delta}=1\mp\frac\delta2+O(\delta^2).$$

Multiplying numerator and denominator of the logarithm's argument by $k+k'$ gives

$$\frac{k+k'}{|k-k'|}=\frac{(1+k'/k)^2}{\delta}=\frac4\delta\left[1\mp\frac\delta2+O(\delta^2)\right].$$

Its logarithm is $\ln(4/\delta)\mp\delta/2+O(\delta^2)$. Weighting by $N+1$ and $N$ and adding,

$$W_{\rm pol}=\frac{e^2\omega\kappa}{\hbar v}\left[(2N+1)\ln\frac{4E}{\hbar\omega}-\frac{\hbar\omega}{2E}+O(\delta^2)\right].$$

The parts of the correction proportional to $N$ cancel between absorption and emission. What remains comes from the extra 1 in $N+1$, that is, from spontaneous emission, which leaves the electron with less energy.

## Scattering from $\Gamma$ to L

Above the L minimum, at energy $E_{\Gamma L}$, an electron can also change valley. Let the coupling be a deformation field $D$ times the lattice displacement. One mode of frequency $\omega_i$ in a crystal of density $\rho$ has a squared displacement amplitude $\hbar/(2\rho V\omega_i)$, so

$$|M|^2=\frac{\hbar D^2}{2\rho V\omega_i}\times\begin{cases}N_i+1&\text{emission}\\N_i&\text{absorption.}\end{cases}$$

The phonon does not flip the spin, so final states are counted per spin. In a valley of density-of-states mass $m_L$, at energy $E'$ above its minimum,

$$g(E')=\frac{4\pi k'^2}{(2\pi)^3}\frac{dk'}{dE'}=\frac{m_Lk'}{2\pi^2\hbar^2}=\frac{(2m_L)^{3/2}\sqrt{E'}}{4\pi^2\hbar^3}.$$

Multiplying $2\pi|M|^2/\hbar$ by $ZVg$ for $Z$ valleys gives

$$W_{\Gamma L}=\frac{\pi D^2Z}{\rho\omega_i}\left[N_i\,g(\epsilon+\hbar\omega_i)+(N_i+1)\,g(\epsilon-\hbar\omega_i)\right],$$

where $\epsilon=E-E_{\Gamma L}$. Let $\eta=\hbar\omega_i/\epsilon$ be small. From $\sqrt{1\pm\eta}=1\pm\eta/2-\eta^2/8+\dots$,

$$W_{\Gamma L}=\frac{\pi D^2Z}{\rho\omega_i}g(\epsilon)\left[(2N_i+1)-\frac\eta2-\frac{2N_i+1}{8}\eta^2+\dots\right].$$

The first correction has the same origin as before: spontaneous emission sends the electron to a lower energy, where there are fewer final states.

The polar formula agreed with a direct quadrature over angle to within one part in $10^6$. The intervalley formula agreed within 3 per cent with an explicit sum over final states in a periodic box of side 200 nm.

## Leading order and first correction in numbers

The example has $E=0.5$ eV at 300 K. Its inputs are rough typical values for GaAs:

- $m=0.067$ and $m_L=0.22$ free-electron masses, with $Z=4$;
- $E_{\Gamma L}=0.29$ eV and $D=10^9$ eV/cm;
- $\hbar\omega=36$ meV and $\hbar\omega_i=28$ meV;
- $\varepsilon_\infty=10.9$, $\varepsilon_0=12.9$ and $\rho=5.32$ g/cm³.

The full formulas give $W_{\rm pol}=6.97$ ps$^{-1}$ and $W_{\Gamma L}=28.0$ ps$^{-1}$. Their sum is 35.0 ps$^{-1}$, so $\tau=28.6$ fs.

For $\Gamma$–L scattering, $\epsilon=0.21$ eV, $\eta=0.133$ and $N_i=0.512$. The brackets are

$$\begin{aligned}\text{leading:}\quad&2N_i+1=2.024,\\ \text{first correction:}\quad&2.024-0.067=1.957,\\ \text{full:}\quad&0.512\sqrt{1.133}+1.512\sqrt{0.867}=1.953.\end{aligned}$$

Scaling the full rate by these ratios, with unrounded values, gives 29.0 ps$^{-1}$ at leading order and 28.04 ps$^{-1}$ with the correction.

For polar scattering, $\delta=0.072$ and $N=0.3306$. The leading bracket is $1.661\ln(55.6)=6.67$, and the correction is $-0.036$. The leading rate is 7.01 ps$^{-1}$; the corrected one rounds to the full 6.97 ps$^{-1}$.

The expected number of collisions in one traverse, if this rate held throughout, is $T/\tau$:

$$\begin{aligned}\text{leading:}\quad&1.464\times36.0=52.7,\\ \text{first correction:}\quad&1.464\times35.01=51.3,\\ \text{full:}\quad&51.2.\end{aligned}$$

The leading order is high by about 3 per cent, and the first correction removes nearly all of that. This is the error of the expansion within the model; the uncertainty in $D$, and the change of $E$ during a flight, are far larger.

## Where the expansion fails, and the cold limit

The expansion needs $\epsilon\gg\hbar\omega_i$ as well as $E\gg\hbar\omega$. As $E$ falls towards $E_{\Gamma L}+\hbar\omega_i=0.318$ eV, $\eta$ approaches 1 and the emission term vanishes as

$$W_{\Gamma L}^{\rm em}\propto\sqrt{E-E_{\Gamma L}-\hbar\omega_i}.$$

A power series in $\eta$ cannot represent this threshold well, and the full square roots must be kept. Below it, $\Gamma$–L transfer needs an absorbed phonon; below $0.29-0.028=0.262$ eV it is closed in this model, and polar scattering remains.

At low temperature $N$ and $N_i$ tend to zero. The brackets become $1-\eta/2$ and $\ln(4/\delta)-\delta/2$, so the first correction to the intervalley rate doubles in relative size, from 3.3 to 6.7 per cent. Keeping the full emission terms,

$$W_{\Gamma L}\to28.0\times\frac{0.931}{1.953}=13.3\ \text{ps}^{-1},\qquad W_{\rm pol}\to6.97\times\frac{3.98}{6.64}=4.18\ \text{ps}^{-1}.$$

The limiting scattering time is $1/17.5$ ps, or 57 fs. At 77 K the full formulas give 55.6 fs, already close to this limit. Cooling lengthens $\tau$ by about a factor of two and then stops helping, because a hot electron can still emit phonons spontaneously. At 77 K, $T/\tau$ is still $1464/55.6=26$.

## The chance of a complete traverse

If collisions occur at rate $1/\tau(t)$, the probability $P$ of having had none obeys $dP/dt=-P/\tau(t)$. Hence

$$P(T)=\exp\left[-\int_0^T\frac{dt}{\tau(t)}\right].$$

Along the path the energy changes, so a constant $\tau$ is an approximation. A local empirical-pseudopotential model without spin–orbit coupling gives the shape of the lowest conduction band. In it, 93 per cent of the path lies above the 0.318 eV threshold (92 per cent with a finer grid and a larger plane-wave basis). Since $k_x$ advances uniformly, this is also the fraction of the time. Applying the 0.5 eV rate there, and no scattering elsewhere, gives

$$P\sim e^{-0.93\times51.2}\approx2\times10^{-21}.$$

The exponent is an order-of-magnitude estimate. The rate belongs to a $\Gamma$-valley electron at 0.5 eV, whereas much of the path lies outside that valley. The model also puts X at 0.328 eV (0.335 eV with a converged plane-wave basis), barely above the threshold and lower than the roughly 0.5 eV usually assigned to GaAs.

The conclusion does not depend on the precise exponent. With $D=3\times10^8$ eV/cm, $\tau$ rises to 105 fs and $T/\tau$ falls to 13.9, giving $P\sim2\times10^{-6}$. If scattering then acted during half of the path, $P$ would still be about $e^{-7}\approx10^{-3}$.

## Stronger fields

At fixed $\tau$, the ratio $T/\tau$ falls as $1/F$. Bloch oscillation begins to be resolved when its angular frequency $2\pi/T$ reaches $1/\tau$, that is, when $T=2\pi\tau$. Substituting $T=4\pi\hbar/(aeF)$,

$$F=\frac{2\hbar}{ea\tau}=814\ \text{kV/cm}.$$

A whole traverse within one scattering time needs $T=\tau$, or 5.12 MV/cm. Both exceed the rough breakdown field of 400 kV/cm.

The first comparison depends on the coupling. For the weaker $D$, the condition $T=2\pi\tau$ is met at $100\times13.9/(2\pi)\approx220$ kV/cm, below breakdown. The estimate therefore does not exclude traces of Bloch dynamics in GaAs below breakdown. These conditions count collisions only; at such fields interband tunnelling near the top of the band, estimated below, also removes electrons from it. It does say that at 100 kV/cm a complete collision-free traverse is very improbable.

## What the model leaves out

**Tunnelling at X.** The pseudopotential model has a gap $\Delta=0.294$ eV between the two lowest conduction bands at X. Near X, at a distance $p$ in wave number, take their separation as $\sqrt{\Delta^2+4s^2p^2}$, with fitted slope $s=0.135$ eV nm. The separation vanishes at $p=i\Delta/(2s)$. The semiclassical transition exponent is twice the phase accumulated up to that point, with $dt=\hbar\,dp/(eF)$:

$$\frac{2}{eF}\int_0^{\Delta/2s}\sqrt{\Delta^2-4s^2y^2}\,dy=\frac{2}{eF}\,\frac{\pi}{4}\,\frac{\Delta^2}{2s}=\frac{\pi\Delta^2}{4seF}.$$

The integral is a quarter of an ellipse. This is the Landau–Zener exponent. Its value is 50.6 (50.8 with a converged basis, for which $\Delta=0.295$ eV and $s=0.134$ eV nm), and the tunnelling probability at X is about $10^{-22}$. A numerical two-level sweep with a moderate transition probability, 0.46, agreed with the law to within 0.02. The slope is a local fit, so the exponent is rough; a slope three times larger would still leave 17. X is not the weakest point of the path. Near $k_x\approx0.28\,(2\pi/a)$, at the top of the lowest conduction band, the same model has an avoided crossing with $\Delta\approx0.21$ eV and $s\approx0.56$ eV nm. There the exponent is only about 6, a probability near $2\times10^{-3}$ per pass at 100 kV/cm, with two passes per period. Since the exponent falls as $1/F$, it is about 2.8 at 220 kV/cm and 0.75 at 814 kV/cm, for probabilities near 0.06 and 0.5. Tunnelling would change the band and the real-space path, but not $T$.

**Nonparabolicity.** With $E(1+\alpha E)=\hbar^2k^2/(2m)$, differentiation gives $v=\hbar k/[m(1+2\alpha E)]$. At fixed $E$, $1/v$ grows by

$$\frac{1+2\alpha E}{\sqrt{1+\alpha E}}=\frac{1.6}{\sqrt{1.3}}=1.40$$

for $\alpha=0.6$ eV$^{-1}$. Applied to the polar rate alone, this shortens $\tau$ from 28.6 to 26.5 fs. Changes in the wave-function overlap and in the logarithm are not included; both would make this shortening smaller.

**Broadening.** The collision width $\hbar/\tau$ is 23 meV. It is small beside 0.5 eV but comparable with the phonon energies, so the golden rule is adequate for an estimate and the sharp threshold at 0.318 eV would be blurred.

**Other collisions.** Transfer from $\Gamma$ to X, impurities and other carriers would open further collision channels. Mobile carriers can also screen the polar coupling and so weaken that part of the rate. The highest energy on the model path is 1.93 eV. This exceeds the 1.42 eV gap, which is necessary for impact ionization but not sufficient, because crystal momentum must be conserved too. The corresponding ballistic excursion is $1.93/0.01=193$ nm, a distance that would itself have to be free of collisions.

**Real GaAs.** The lattice constant is well known, so $T$ is secure for a uniform field along [100]. The field of 100 kV/cm is high but below the rough breakdown value. The scattering time is much less secure: lowering $D$ from $10^9$ to $3\times10^8$ eV/cm moves $\tau$ from 29 to 105 fs. It also depends on the L-valley mass, since $W_{\Gamma L}\propto m_L^{3/2}$, and on the chosen electron energy. In a device the field varies in space. If it changes little across the electron's wave packet, $T$ is replaced approximately by the time in which $\int eF\,dt/\hbar$, accumulated along the packet's path, reaches $4\pi/a$. In a field that varies more sharply, the packet no longer has a single translation phase and this rule fails. The numerical output below lists most of the values used here; the unit m printed after the two masses there means the free-electron mass.

## Numbers as computed

```
lattice constant a: 0.565 nm
field F: 100 kV/cm
field F in Gaussian units: 333.6 statV/cm
reciprocal period K along 100: 22.24 1/nm
K in units of 2 pi/a: 2
energy drop per lattice plane eFa/2: 2.825 meV
collision-free traverse time T: 1.464 ps
time from Gamma to X, T/2: 0.732 ps
packet test: field: 3 MV/cm
packet test: return probability after T: 1.000000
packet test: excursion at T/2: 7.945 nm
packet test: bandwidth/(eF): 7.961 nm
hot-electron energy E: 0.5 eV
lattice temperature: 300 K
Gamma mass: 0.067 m
L density-of-states mass per valley: 0.22 m
Gamma-L separation: 0.29 eV
intervalley phonon energy: 28 meV
polar-optical phonon energy: 36 meV
mass density: 5.32 g/cm3
dielectric constant, high frequency: 10.9
dielectric constant, static: 12.9
deformation field D: 1e+09 eV/cm
intervalley phonon occupation N: 0.512
polar phonon occupation N: 0.331
polar-optical rate: 6.97 1/ps
Gamma-L rate: 28 1/ps
scattering time tau: 28.6 fs
ratio T/tau: 51.2
fraction of period covered in tau: 1.95 percent
weaker deformation field: 3e+08 eV/cm
tau with weaker deformation field: 105 fs
T/tau with weaker deformation field: 13.9
tau at 77 K: 55.6 fs
nonparabolicity alpha: 0.6 1/eV
nonparabolic factor on polar rate: 1.4
tau with that factor: 26.5 fs
collision broadening hbar/tau: 23 meV
model direct gap at Gamma: 1.42 eV
typical direct gap: 1.42 eV
model X energy above Gamma minimum: 0.328 eV
model highest energy on path: 1.93 eV
model ballistic excursion: 193 nm
path fraction above Gamma-L emission threshold: 0.93
survival estimate over T: 2.2e-21
survival estimate, weaker D: 2.5e-06
model gap between two lowest conduction bands at X: 0.294 eV
model band slope at X: 0.135 eV nm
Landau-Zener exponent at X: 50.6
tunnelling probability at X: 1.0e-22
field for T = 2 pi tau: 814 kV/cm
field for T = tau: 5.12 MV/cm
rough breakdown field: 400 kV/cm
```
